# Conduction-band spin splitting of GaAs in a spinful sp3s* model: test program

```python
# Result under test: in a spinful nearest-neighbour sp3s* model of GaAs the
# conduction doublet near Gamma follows
#   H = Ec + hbar^2 k^2/(2m) + gamma * Omega.sigma,
#   Omega = (kx(ky^2-kz^2), ky(kz^2-kx^2), kz(kx^2-ky^2)),
# with gamma = (a^3/32) [p.B.m - 2 Vxy p.A.J.B.p].
# Hence the splitting is |gamma| k^3 along [110], zero along [100] and [111].
# A, B: scalar and spin-orbit parts of the p-orbital resolvent at Ec;
# p, m: s-p coupling vectors (anion, cation); J = [[0,1],[-1,0]].
# Energies in eV, lengths in nm. Anion at origin, a cation at a(1,1,1)/4.
# Suffixes: a anion, c cation, t the s* orbital; Da, Dc atomic SO splittings.
import numpy as np
from scipy import constants as C

a = 0.565
base = dict(Esa=-8.34, Esc=-2.66, Epa=1.04, Epc=3.67, Eta=8.59, Etc=6.74,
            Vss=-6.45, Vxx=1.95, Vxy=5.08, Vsp=4.48, Vps=5.78,
            Vtp=4.84, Vpt=4.81, Da=0.42, Dc=0.17)
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 complex)
eps = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, l] = 1
    eps[j, i, l] = -1
LS = sum(np.kron(-1j * eps[n], sigma[n]) for n in range(3))


def hamiltonian(k, P):
    """20x20 matrix summed bond by bond; orbital order s,x,y,z,s* per atom."""
    hop = np.zeros((5, 5), complex)
    for d in bonds:
        t = np.zeros((5, 5))
        t[0, 0] = P['Vss']
        t[0, 1:4] = P['Vsp'] * d
        t[1:4, 0] = -P['Vps'] * d
        t[4, 1:4] = P['Vtp'] * d
        t[1:4, 4] = -P['Vpt'] * d
        pp = P['Vxy'] * np.outer(d, d)
        np.fill_diagonal(pp, P['Vxx'])
        t[1:4, 1:4] = pp
        hop += t / 4 * np.exp(1j * np.dot(k, d) * a / 4)
    orb = np.zeros((10, 10), complex)
    orb[:5, 5:] = hop
    orb[5:, :5] = hop.conj().T
    orb += np.diag([P['Esa']] + [P['Epa']] * 3 + [P['Eta']]
                   + [P['Esc']] + [P['Epc']] * 3 + [P['Etc']])
    H = np.kron(orb, np.eye(2))
    H[2:8, 2:8] += P['Da'] / 3 * LS
    H[12:18, 12:18] += P['Dc'] / 3 * LS
    return H


def levels(k, P=base):
    return np.linalg.eigvalsh(hamiltonian(np.asarray(k, float), P))


def splitting(k, P=base):
    E = levels(k, P)
    return E[9] - E[8]


def perturbation(P):
    """Closed-form Ec, hbar^2/2m, gamma and the pieces they are made of."""
    half = (P['Esa'] - P['Esc']) / 2
    Ec = (P['Esa'] + P['Esc']) / 2 + np.hypot(half, P['Vss'])
    u = np.array([P['Vss'] / (Ec - P['Esa']), 1.0])
    u /= np.linalg.norm(u)

    def resolvent(eta):
        return np.linalg.inv(np.array(
            [[Ec - P['Epa'] - eta * P['Da'] / 3, -P['Vxx']],
             [-P['Vxx'], Ec - P['Epc'] - eta * P['Dc'] / 3]]))
    G3, G1 = resolvent(1), resolvent(-2)
    A, B = (2 * G3 + G1) / 3, (G3 - G1) / 3
    p = np.array([P['Vps'] * u[1], P['Vsp'] * u[0]])
    m = p * np.array([1, -1])
    J = np.array([[0, 1], [-1, 0]])
    pAp = p @ A @ p
    ss = -P['Vss'] * u[0] * u[1]
    cross = a**3 / 32 * (p @ B @ m)
    hopping = -a**3 / 16 * P['Vxy'] * (p @ A @ J @ B @ p)
    return dict(Ec=Ec, u=u, A=A, B=B, p=p, pAp=pAp, ss=ss,
                curv=a**2 / 16 * (pAp + ss), cross=cross, hopping=hopping,
                gamma=cross + hopping)


def omega(k):
    x, y, z = k
    return np.array([x * (y*y - z*z), y * (z*z - x*x), z * (x*x - y*y)])


def unit(v):
    return np.array(v, float) / np.linalg.norm(v)


d100, d110, d111 = unit([1, 0, 0]), unit([1, 1, 0]), unit([1, 1, 1])
free = C.hbar**2 / (2 * C.m_e) / C.e * 1e18      # hbar^2/2m0 in eV nm^2
R = perturbation(base)
gamma = R['gamma']
E0 = levels([0, 0, 0])
assert abs(R['Ec'] - E0[8]) < 1e-10

# Parameter sets: no s*, no cation SO, wider gap, couplings giving light mass
rough_mass = 0.067
scale2 = (free / rough_mass / (a**2 / 16) - R['ss']) / R['pAp']
no_star = dict(base, Vtp=0.0, Vpt=0.0)
no_cation = dict(base, Dc=0.0)
gap_shift = 0.10
wide = dict(base, Esa=base['Esa'] + gap_shift, Esc=base['Esc'] + gap_shift)
light = dict(base, Vsp=base['Vsp'] * scale2**0.5,
             Vps=base['Vps'] * scale2**0.5)


def extrapolated(direction, P):
    """gamma magnitude and curvature from diagonalization, k -> 0."""
    g, c = [], []
    bottom = levels([0, 0, 0], P)[8]
    for q in (0.02, 0.04):
        k = q * direction
        E = levels(k, P)
        g.append((E[9] - E[8]) / (2 * np.linalg.norm(omega(k))))
        c.append(((E[8] + E[9]) / 2 - bottom) / q**2)
    return (4 * g[0] - g[1]) / 3, (4 * c[0] - c[1]) / 3


# Tolerance 3e-4: leftover fourth-order terms and rounding of tiny splittings
for P in (base, no_star, no_cation, wide, light):
    for direction in (d110, unit([1, 2, 3]), unit([3, 1, 0])):
        g_num, c_num = extrapolated(direction, P)
        ref = perturbation(P)
        assert abs(g_num / abs(ref['gamma']) - 1) < 3e-4
        assert abs(c_num / ref['curv'] - 1) < 3e-4
g_diag = extrapolated(d110, base)[0]
g_nostar = extrapolated(d110, no_star)[0]
assert splitting(0.5 * d110, dict(base, Da=0.0, Dc=0.0)) < 1e-11


def exponent(q):
    h = 0.01
    return (np.log(splitting(q * np.exp(h) * d110)
                   / splitting(q * np.exp(-h) * d110)) / (2 * h))


def departure(q):
    return splitting(q * d110) / (abs(gamma) * q**3) - 1


assert abs(exponent(0.02) - 3) < 0.01
assert abs(departure(0.1) / departure(0.05) - 4) < 0.4

# Zero splitting on whole symmetry lines, from Gamma to X and Gamma to L
max100 = max(splitting(q * d100) for q in np.linspace(0, 2*np.pi/a, 41))
max111 = max(splitting(q * d111)
             for q in np.linspace(0, np.sqrt(3) * np.pi / a, 41))
assert max100 < 1e-11 and max111 < 1e-11


def operator(rot, spin):
    orb = np.eye(10)
    orb[1:4, 1:4] = rot
    orb[6:9, 6:9] = rot
    return np.kron(orb, spin)


def mirror(normal):
    n = unit(normal)
    return operator(np.eye(3) - 2 * np.outer(n, n),
                    -1j * np.einsum('i,ijk->jk', n, sigma))


def commutes(op, k):
    H = hamiltonian(k, base)
    return np.allclose(op @ H, H @ op, atol=1e-11)


M1, M2, M3 = mirror([0, 1, -1]), mirror([0, 1, 1]), mirror([1, -1, 0])
assert commutes(M1, d100) and commutes(M2, d100)
assert np.allclose(M1 @ M2 + M2 @ M1, 0)
spin3 = (np.cos(np.pi/3) * np.eye(2)
         - 1j * np.sin(np.pi/3) * np.einsum('i,ijk->jk', d111, sigma))
C3 = operator(np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]]), spin3)
assert commutes(C3, d111) and commutes(M1, d111)
assert np.allclose(M1 @ C3 @ np.linalg.inv(M1), np.linalg.inv(C3))
E111, V111 = np.linalg.eigh(hamiltonian(d111, base))
trace_c = np.trace(V111[:, 8:10].conj().T @ C3 @ V111[:, 8:10]).real
trace_h = np.trace(V111[:, 6:8].conj().T @ C3 @ V111[:, 6:8]).real
hh_split = E111[7] - E111[6]
assert abs(trace_c - 1) < 1e-9 and abs(trace_h + 2) < 1e-9
assert hh_split < 1e-11

# Worked example: Fermi wavevector of a given electron density, along [110]
density_cm3 = 1e18
kF = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)
split_F = splitting(kF * d110)
EV, VV = np.linalg.eigh(hamiltonian(kF * d110, base))
assert commutes(M3, kF * d110)
mir = [np.vdot(VV[:, n], M3 @ VV[:, n]) for n in (8, 9)]
assert abs(mir[0] + mir[1]) < 1e-8 and abs(abs(mir[0]) - 1) < 1e-8
spin_n = np.kron(np.eye(10), np.einsum('i,ijk->jk', unit([1, -1, 0]), sigma))
spin_up = np.vdot(VV[:, 9], spin_n @ VV[:, 9]).real
assert spin_up * np.sign(gamma) > 0.9
period = C.h / (split_F * C.e) * 1e12

# Entire [110] line, ending at a point equivalent to X
q_end = 2 * np.sqrt(2) * np.pi / a
line = np.linspace(0, q_end, 401)
EL = np.array([levels(q * d110) for q in line])
gap_line = EL[:, 9] - EL[:, 8]
top = int(np.argmax(gap_line))
assert gap_line[-1] < 1e-10

# Sizes of neglected effects
kT = C.k * 300 / C.e
EF = R['curv'] * kF**2
k_hot = np.sqrt((EF + kT) / R['curv'])
mobility = 3000.0
tau = mobility * 1e-4 * rough_mass * C.m_e / C.e
broad = C.hbar / tau / C.e
g_wide, g_light = perturbation(wide)['gamma'], perturbation(light)['gamma']

print(f"lattice constant a = {a:.3f} nm")
for group in (('Esa', 'Esc', 'Epa', 'Epc'), ('Eta', 'Etc', 'Da', 'Dc'),
              ('Vss', 'Vxx', 'Vxy'), ('Vsp', 'Vps', 'Vtp', 'Vpt')):
    print("input (eV): " + ", ".join(f"{n}={base[n]:.2f}" for n in group))
print(f"conduction edge Ec = {R['Ec']:.4f} eV")
print(f"gap at Gamma = {E0[8]-E0[7]:.4f} eV")
print(f"valence spin-orbit splitting = {E0[7]-E0[3]:.4f} eV")
print(f"amplitudes u_a, u_c = {R['u'][0]:.4f}, {R['u'][1]:.4f}")
print(f"vector p (anion, cation) = {R['p'][0]:.4f}, {R['p'][1]:.4f} eV")
for name in 'AB':
    X = R[name]
    print(f"{name}: aa={X[0,0]:.5f}, ac={X[0,1]:.5f}, cc={X[1,1]:.5f} 1/eV")
print(f"p.A.p = {R['pAp']:.4f} eV; -Vss*ua*uc = {R['ss']:.4f} eV")
print(f"hbar^2/2m = {R['curv']:.5f} eV nm^2")
print(f"effective mass = {free/R['curv']:.4f} m0")
print(f"gamma, cross term = {R['cross']:.6f} eV nm^3")
print(f"gamma, p-p hopping term = {R['hopping']:.6f} eV nm^3")
print(f"gamma, formula = {gamma:.6f} eV nm^3 = {gamma*1000:.3f} eV A^3")
print(f"|gamma|, diagonalization = {g_diag:.6f} eV nm^3")
print(f"|gamma|, diagonalization without s* = {g_nostar:.6f} eV nm^3")
for q in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    print(f"[110] k={q:.2f} 1/nm: split={splitting(q*d110)*1e3:.4e} meV, "
          f"exponent={exponent(q):.4f}, off cubic={100*departure(q):.2f} %")
print(f"largest split on [100], Gamma to X = {max100:.1e} eV")
print(f"largest split on [111], Gamma to L = {max111:.1e} eV")
print(f"C3 trace on [111]: conduction {trace_c:.3f}, heavy hole {trace_h:.3f}")
print(f"heavy-hole split on [111] at 1 1/nm = {hh_split:.1e} eV")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"Fermi wavevector = {kF:.4f} 1/nm")
print(f"cubic-law split at kF = {abs(gamma)*kF**3*1e3:.4f} meV")
print(f"full-model split at kF = {split_F*1e3:.4f} meV")
print(f"cubic law off at kF: full/cubic - 1 = {100*departure(kF):.2f} %")
print(f"upper-level spin along [1,-1,0] = {spin_up:.4f}")
print(f"spin precession period = {period:.2f} ps")
print(f"largest pair separation on [110] = {gap_line[top]*1e3:.2f} meV")
print(f"  at k = {line[top]:.3f} 1/nm (X-equivalent end {q_end:.3f} 1/nm)")
print(f"  third conduction level above pair there = "
      f"{EL[top,10]-EL[top,9]:.3f} eV")
print(f"pair separation at X-equivalent end = {gap_line[-1]:.1e} eV")
print(f"rough real mass used for comparison = {rough_mass:.3f} m0")
print(f"factor on squared s-p couplings to reach it = {scale2:.4f}")
print(f"gamma with that mass = {g_light:.6f} eV nm^3")
print(f"gamma with gap wider by {gap_shift:.2f} eV = {g_wide:.6f} eV nm^3")
print(f"gamma without cation SO = {perturbation(no_cation)['gamma']:.6f} "
      "eV nm^3")
print(f"Fermi energy (parabolic) = {EF*1e3:.2f} meV")
print(f"thermal energy at 300 K = {kT*1e3:.2f} meV")
print(f"split at parabolic k for EF + kT = {splitting(k_hot*d110)*1e3:.4f} meV")
print(f"rough mobility = {mobility:.0f} cm^2/Vs")
print(f"scattering time = {tau*1e12:.4f} ps")
print(f"collision broadening hbar/tau = {broad*1e3:.3f} meV")
print("PASS")
```

Printed output:

```
lattice constant a = 0.565 nm
input (eV): Esa=-8.34, Esc=-2.66, Epa=1.04, Epc=3.67
input (eV): Eta=8.59, Etc=6.74, Da=0.42, Dc=0.17
input (eV): Vss=-6.45, Vxx=1.95, Vxy=5.08
input (eV): Vsp=4.48, Vps=5.78, Vtp=4.84, Vpt=4.81
conduction edge Ec = 1.5476 eV
gap at Gamma = 1.4231 eV
valence spin-orbit splitting = 0.3656 eV
amplitudes u_a, u_c = -0.5464, 0.8375
vector p (anion, cation) = 4.8410, -2.4477 eV
A: aa=0.43994, ac=-0.40311, cc=-0.10198 1/eV
B: aa=0.03342, ac=-0.02049, cc=0.02214 1/eV
p.A.p = 19.2525 eV; -Vss*ua*uc = -2.9516 eV
hbar^2/2m = 0.32523 eV nm^2
effective mass = 0.1171 m0
gamma, cross term = 0.003667 eV nm^3
gamma, p-p hopping term = 0.006717 eV nm^3
gamma, formula = 0.010384 eV nm^3 = 10.384 eV A^3
|gamma|, diagonalization = 0.010384 eV nm^3
|gamma|, diagonalization without s* = 0.010384 eV nm^3
[110] k=0.02 1/nm: split=8.3044e-05 meV, exponent=2.9993, off cubic=-0.03 %
[110] k=0.05 1/nm: split=1.2953e-03 meV, exponent=2.9959, off cubic=-0.21 %
[110] k=0.10 1/nm: split=1.0299e-02 meV, exponent=2.9836, off cubic=-0.82 %
[110] k=0.20 1/nm: split=8.0413e-02 meV, exponent=2.9362, off cubic=-3.20 %
[110] k=0.50 1/nm: split=1.0781e+00 meV, exponent=2.6658, off cubic=-16.94 %
[110] k=1.00 1/nm: split=5.7794e+00 meV, exponent=2.1262, off cubic=-44.34 %
largest split on [100], Gamma to X = 1.1e-14 eV
largest split on [111], Gamma to L = 7.1e-15 eV
C3 trace on [111]: conduction 1.000, heavy hole -2.000
heavy-hole split on [111] at 1 1/nm = 2.6e-15 eV
electron density = 1.0e+18 cm^-3
Fermi wavevector = 0.3094 1/nm
cubic-law split at kF = 0.3075 meV
full-model split at kF = 0.2850 meV
cubic law off at kF: full/cubic - 1 = -7.31 %
upper-level spin along [1,-1,0] = 0.9998
spin precession period = 14.51 ps
largest pair separation on [110] = 32.80 meV
  at k = 13.053 1/nm (X-equivalent end 15.727 1/nm)
  third conduction level above pair there = 0.376 eV
pair separation at X-equivalent end = 9.8e-15 eV
rough real mass used for comparison = 0.067 m0
factor on squared s-p couplings to reach it = 1.6337
gamma with that mass = 0.016965 eV nm^3
gamma with gap wider by 0.10 eV = 0.009295 eV nm^3
gamma without cation SO = 0.014376 eV nm^3
Fermi energy (parabolic) = 31.13 meV
thermal energy at 300 K = 25.85 meV
split at parabolic k for EF + kT = 0.6659 meV
rough mobility = 3000 cm^2/Vs
scattering time = 0.1143 ps
collision broadening hbar/tau = 5.760 meV
PASS
```
